\section*{Why the Boltzmann solution both maximizes and minimizes entropy production}

\section*{Question}

Electrons driven by a weak electric field and scattered by a bath settle into a steady distribution, the solution of the linearized Boltzmann equation. Compare it with other distributions that balance power, so that the scattering dissipates what the field supplies: the solution produces the most entropy. Compare it with other distributions that carry the same current: it produces the least. How can one distribution do both, and is there one reason behind the two statements?

\section*{Answer}

\subsection*{The mechanism: linear supply, quadratic loss}

Multiply a small deviation from equilibrium by a factor $a$. The power taken from the field grows as $a$, the dissipation as $a^2$. A constraint therefore fixes the amplitude of every trial shape that carries a current along the field, but the two constraints fix it differently. Under power balance at a given field, a shape that scatters strongly for the current it carries must stay small, so it dissipates little. At a given current the same shape may not shrink, and it dissipates much. The same defect of shape lowers the dissipation in one comparison and raises it in the other. To make this exact we need the dissipation and the power as functions of the distribution.

\subsection*{The linear equation}

Let $k$ label the electron states, spin included, in a unit volume, with energy $\varepsilon_k$, velocity $\mathbf v_k=\nabla_k\varepsilon_k/\hbar$ and occupation $f_k$. The equilibrium occupation $f^0$ is the Fermi function at temperature $T$ and chemical potential $\mu_c$. Define the deviation $\phi_k$ by
\begin{equation}
\ln\frac{1-f_k}{f_k}=\frac{\varepsilon_k-\mu_c-\phi_k}{k_BT},
\qquad
f_k= f^0_k+\Big(-\frac{\partial f^0}{\partial\varepsilon}\Big)_k\phi_k+O(\phi^2).
\label{phi}
\end{equation}
The rate from $k$ to $k'$ is $W_{kk'}$. The bath stays in equilibrium at $T$, and the rates obey detailed balance, as golden-rule rates of a Hermitian coupling do:
\begin{equation}
\Gamma_{kk'}\equiv f^0_k(1-f^0_{k'})W_{kk'}=f^0_{k'}(1-f^0_k)W_{k'k}=\Gamma_{k'k}.
\end{equation}
The net flow from $k$ to $k'$ is $J_{kk'}=W_{kk'}f_k(1-f_{k'})-W_{k'k}f_{k'}(1-f_k)$. By \eqref{phi}, $f_k/(1-f_k)=e^{\phi_k/k_BT}f^0_k/(1-f^0_k)$. Taking $(1-f_k)(1-f_{k'})$ out of both terms gives
\begin{equation}
J_{kk'}=\frac{(1-f_k)(1-f_{k'})}{(1-f^0_k)(1-f^0_{k'})}\,\Gamma_{kk'}
\big(e^{\phi_k/k_BT}-e^{\phi_{k'}/k_BT}\big)
\simeq\Gamma_{kk'}\frac{\phi_k-\phi_{k'}}{k_BT}.
\label{flow}
\end{equation}
Collisions thus change $f_k$ at the rate $\dot f_k=-\sum_{k'}J_{kk'}=-(P\phi)_k$ to first order, with
\begin{equation}
(P\phi)_k=\frac1{k_BT}\sum_{k'}\Gamma_{kk'}(\phi_k-\phi_{k'}).
\end{equation}
In a uniform steady state with force $\mathbf F$ and no magnetic field, the drift term $(\mathbf F/\hbar)\cdot\nabla_kf^0=\mathbf F\cdot\mathbf v\,\partial f^0/\partial\varepsilon$ equals the collision term $-P\phi$. The solution $\phi_0$ obeys
\begin{equation}
P\phi_0=X,\qquad X_k=\Big(-\frac{\partial f^0}{\partial\varepsilon}\Big)_k\mathbf F\cdot\mathbf v_k .
\label{boltz}
\end{equation}

Write $\langle a,b\rangle=\sum_ka_kb_k$. Exchanging the names $k,k'$ in half of the double sum gives
\begin{equation}
\langle a,Pb\rangle=\frac1{2k_BT}\sum_{kk'}\Gamma_{kk'}(a_k-a_{k'})(b_k-b_{k'}).
\label{sym}
\end{equation}
So $P$ is symmetric and $\langle a,Pa\rangle\ge0$. The form vanishes when $a$ is equal on all states joined by scattering. In the cases used here such an $a$ depends, for each spin, on energy alone (the two spins may differ if scattering conserves spin): it is any function of energy for elastic isotropic scattering, a function that repeats with the phonon energy if all phonons have the same energy, and a constant if scattering links all states. These null functions are orthogonal to $X$, because $\mathbf v$ times a function of energy is a $k$-gradient and sums to zero for each spin. Equation \eqref{boltz} is therefore solvable, and $\phi_0$ is fixed up to null functions, which carry no current.

\subsection*{Dissipation and power}

The electron entropy is $S=-k_B\sum[f\ln f+(1-f)\ln(1-f)]$. Its rate of change by collisions is
\begin{equation}
\dot S=k_B\sum_k\dot f_k\ln\frac{1-f_k}{f_k}=\frac1T\sum_k\dot f_k(\varepsilon_k-\mu_c-\phi_k).
\end{equation}
The bath receives the heat $-\sum\varepsilon_k\dot f_k$ and gains that amount divided by $T$ in entropy. In the sum of both, the $\varepsilon_k$ terms cancel, and the $\mu_c$ term vanishes since collisions conserve particle number. The total entropy production $\sigma$ follows from $\dot f_k=-\sum_{k'}J_{kk'}$ and $J_{kk'}=-J_{k'k}$:
\begin{equation}
T\sigma=-\sum_k\phi_k\dot f_k=\tfrac12\sum_{kk'}(\phi_k-\phi_{k'})J_{kk'}\simeq\langle\phi,P\phi\rangle\equiv D(\phi).
\label{D}
\end{equation}
The last step uses \eqref{flow} and \eqref{sym} and holds to second order in $\phi$. In a network of ten Fermi states with random detailed-balance rates and deviations of about $10^{-3}k_BT$, the entropy production from the full nonlinear rates was $1.00003$ times the quadratic form.

The field does work at the rate $\sum\mathbf F\cdot\mathbf v_kf_k$. Equilibrium carries no current, so the leading part is
\begin{equation}
\sum_k\mathbf F\cdot\mathbf v_k\Big(-\frac{\partial f^0}{\partial\varepsilon}\Big)_k\phi_k=\langle\phi,X\rangle .
\end{equation}
This is the Joule power. At given $\mathbf F$ it also measures the current along $\mathbf F$. For the solution, \eqref{boltz} gives $\langle\phi_0,X\rangle=D(\phi_0)\equiv D_0$.

\subsection*{One inequality, two constraints}

For any $\phi$ and any real $\lambda$,
\begin{equation}
0\le\langle\phi-\lambda\phi_0,P(\phi-\lambda\phi_0)\rangle
=D(\phi)-2\lambda\langle\phi,X\rangle+\lambda^2D_0,
\end{equation}
where symmetry merged the cross terms and $P\phi_0=X$ was inserted. If $X\neq0$ then $D_0>0$, and the choice $\lambda=\langle\phi,X\rangle/D_0$ gives the Cauchy--Schwarz inequality
\begin{equation}
\langle\phi,X\rangle^2\le D(\phi)\,D_0 .
\label{cs}
\end{equation}
Equality requires $\phi=\lambda\phi_0$ up to a null function.

\emph{Power balance (Kohler).} Let $\langle\phi,X\rangle=D(\phi)$. Then \eqref{cs} reads $D^2\le D\,D_0$, so
\begin{equation}
D(\phi)\le D_0 .
\end{equation}

\emph{Fixed current.} Let $\langle\phi,X\rangle=\langle\phi_0,X\rangle=D_0$. Then \eqref{cs} reads $D_0^2\le D\,D_0$, so
\begin{equation}
D(\phi)\ge D_0 .
\end{equation}

Reaching $D_0$ means equality with $\lambda=1$ in both cases, so $\phi_0$ is the one optimum up to null functions. The sense flips because the constraint decides what stands on the left of \eqref{cs}: the square of the varied quantity, or the square of a constant. In the ten-state network, numerical searches that were not given $\phi_0$ ended at $D/D_0=1.0000000$ for both the constrained maximum, starting from $0.81$, and the constrained minimum.

Without a constraint neither statement survives: $D(a\phi_0)=a^2D_0$ has no upper limit, and its minimum is zero, at equilibrium. The maximum is thus a property of the set compared, not a general law that entropy production tends to be large.

\subsection*{The picture: a sphere and its tangent plane}

Measure length by $\|\phi\|^2=\langle\phi,P\phi\rangle$, with null functions ignored, so that dissipation is squared distance from equilibrium. Since $X=P\phi_0$, power balance says $\|\phi\|^2-\langle\phi,P\phi_0\rangle=0$. Adding $\|\phi_0\|^2/4$ to both sides completes the square:
\begin{equation}
\big\|\phi-\tfrac12\phi_0\big\|^2=\tfrac14\|\phi_0\|^2 .
\end{equation}
This is a sphere through the origin with $\phi_0$ as a diameter. Fixed current says $\langle\phi-\phi_0,P\phi_0\rangle=0$, the plane that touches the sphere at $\phi_0$. The diameter is the longest chord from the origin, and its end is the point of the plane nearest to the origin.

A trial shape $u$ is a ray from the origin, at an angle $\alpha$ to $\phi_0$ with
\begin{equation}
\cos^2\alpha=\frac{\langle u,P\phi_0\rangle^2}{\langle u,Pu\rangle D_0}=\frac{\langle u,X\rangle^2}{\langle u,Pu\rangle D_0}.
\end{equation}
Put $\phi=au$. Power balance requires $a=\langle u,X\rangle/\langle u,Pu\rangle$, fixed current $a=D_0/\langle u,X\rangle$. Inserting each into $D=a^2\langle u,Pu\rangle$ gives
\begin{equation}
D_{\rm bal}=D_0\cos^2\alpha,\qquad D_{\rm cur}=\frac{D_0}{\cos^2\alpha}.
\label{cos}
\end{equation}
The two values multiply to $D_0^2$. At fixed field the power is proportional to the mobility, so a balanced trial yields $\cos^2\alpha$ times the true mobility: a lower bound, short by the fraction $\sin^2\alpha$. A trial held at the true current dissipates more than the field $\mathbf F$ supplies; to balance it, the force would have to be larger by $1/\cos^2\alpha$. That is the matching upper bound on the resistivity.

\subsection*{A case without a simple relaxation time}

Take electrons in a parabolic band of mass $m=0.067\,m_e$ at 300 K, scattered by polar optical phonons of energy $\hbar\omega=36$ meV, with static and high-frequency dielectric constants $12.9$ and $10.9$. These are rough values for GaAs. The density is $n=10^{14}$ cm$^{-3}$ and the field $E=100$ V/cm, with $F=eE$ the size of the force. Each collision changes the energy by a large step, since $k_BT=25.85$ meV.

In the Fr\"ohlich model the squared coupling in volume $V$ is $C/(Vq^2)$, with $q=|\mathbf k'-\mathbf k|$ and $C=(e^2\hbar\omega/2\epsilon_0)(1/\epsilon_\infty-1/\epsilon_s)$. Absorption ($+$) carries the factor $N_+=N$, emission ($-$) the factor $N_-=N+1$, with phonon occupation $N=0.3306$. The gas is dilute, so $\Gamma_{kk'}=f^0_kW_{kk'}$ and $-\partial f^0/\partial\varepsilon=f^0/k_BT$, and $f^0_k/k_BT$ drops out of \eqref{boltz}. By rotational symmetry $\phi_0=g(\varepsilon)\cos\theta$, with $\theta$ the angle to the force. Let $c$ be the cosine of the angle between $\mathbf k$ and $\mathbf k'$; averaging $\cos\theta'$ around $\mathbf k$ gives $c\cos\theta$. Hence
\begin{equation}
\sum_{\pm}\big[w_0^{\pm}(\varepsilon)g(\varepsilon)-w_1^{\pm}(\varepsilon)g(\varepsilon\pm\hbar\omega)\big]=Fv(\varepsilon),
\label{ladder}
\end{equation}
\begin{equation}
w_n^{\pm}=\frac{CN_\pm mk'}{2\pi\hbar^3}\int_{-1}^{1}\frac{c^n\,dc}{k^2+k'^2-2kk'c},
\end{equation}
with emission present for $\varepsilon>\hbar\omega$. The prefactor is $(2\pi/\hbar)\,(2\pi/8\pi^3)\,(mk'/\hbar^2)$ from the golden rule, the state density and $k'^2dk'=(mk'/\hbar^2)d\varepsilon'$. The integral for $n=0$ is $I_0=(kk')^{-1}\ln[(k+k')/|k-k'|]$. Writing $2kk'c$ as $k^2+k'^2$ minus the denominator gives $I_1=(k^2+k'^2)I_0/(2kk')-1/(kk')$.

Equation \eqref{ladder} links only energies one phonon apart, so it splits into separate ladders. We assume that each ladder keeps its equilibrium share of the electrons. These phonons alone can't maintain that share; some weak further scattering must do it, as discussed in the last section. With 24 ladders of 25 rungs the mobility is $\mu=9702$ cm$^2$/Vs; with 12 ladders of 18 rungs it shifts by a relative $9\times10^{-10}$. The Joule power is
\begin{equation}
D_0=ne\mu E^2=(10^{14})(1.602\times10^{-19})(9702)(100)^2\ \text{W/cm}^3\approx1554\ \text{W/cm}^3,
\end{equation}
and the entropy production $D_0/T=5.18$ W/(cm$^3$\,K).

The first trial is $u=v\cos\theta$, a constant free time. Here $u=\hbar k_x/m$ with $x$ along the force. Per electron, $\langle u,X\rangle=F\overline{v_x^2}/k_BT=F/m$. In $\langle u,Pu\rangle$ absorption and emission contribute equally by detailed balance, which cancels the $\tfrac12$ in \eqref{sym}. The squared difference is $\hbar^2q_x^2/m^2$, which averages to $\hbar^2q^2/3m^2$, and $q^2$ cancels the coupling's $1/q^2$:
\begin{equation}
\langle u,Pu\rangle=\frac{\hbar^2}{3m^2k_BT}\,\frac{2\pi CN}{\hbar}\,\overline{d(\varepsilon+\hbar\omega)},
\qquad d(\varepsilon)=\frac{m^{3/2}\sqrt{2\varepsilon}}{2\pi^2\hbar^3}.
\end{equation}
With $y=\hbar\omega/k_BT$ and $\varepsilon=\tfrac12\hbar\omega(\cosh t-1)$, the Maxwell average becomes a modified Bessel function,
\begin{equation}
\overline{\sqrt{\varepsilon+\hbar\omega}}=\frac{2}{\sqrt\pi\,(k_BT)^{3/2}}\int_0^\infty\!\!\sqrt{\varepsilon(\varepsilon+\hbar\omega)}\,e^{-\varepsilon/k_BT}d\varepsilon
=\frac{\hbar\omega}{\sqrt{\pi k_BT}}\,e^{y/2}K_1(y/2),
\end{equation}
by $K_1(x)=x\int_0^\infty\sinh^2t\,e^{-x\cosh t}dt$. The balanced power per electron, $e\mu_uE^2=\langle u,X\rangle^2/\langle u,Pu\rangle$, then gives
\begin{equation}
\mu_u=\frac{3ek_BT}{2\pi\hbar CN\,\overline{d(\varepsilon+\hbar\omega)}}=7728\ \text{cm}^2/\text{Vs}.
\end{equation}
So $\cos^2\alpha=7728/9702=0.7965$. By \eqref{cos} this shape dissipates $0.7965\times1554\approx1238$ W/cm$^3$ under power balance and $1554/0.7965\approx1951$ W/cm$^3$ at the true current, one below and one above $D_0$. A constant free path, $u=\cos\theta$, has $\cos^2\alpha=0.901$ and gives 1400 and 1726 W/cm$^3$. A free time growing as $\varepsilon$ has $0.453$ and gives 704 and 3434 W/cm$^3$.

Kohler's principle also picks the best mixture of several shapes. The functions $v\varepsilon^j$ with $j=0,\dots,4$ reach 9165 cm$^2$/Vs, still 5.5\% below the direct value. The cause is the onset of emission at $\varepsilon=\hbar\omega$. There $k'\to0$ and $w_0^-$ rises as $\sqrt{\varepsilon-\hbar\omega}$, with a weight $(N+1)/N\approx4$ times that of absorption, and smooth polynomials follow the resulting drop in free time poorly. Five functions split at the onset, $j=0,1$ below and $j=0,1,2$ above, reach 9598 cm$^2$/Vs, only 1.1\% short. Better still is to start from $Fv$ divided by the out-scattering rate and to generate further functions by repeated in-scattering: one function gives 8844, two give 9633 and five give 9702 cm$^2$/Vs.

\subsection*{Where the statements fail: a magnetic field}

A magnetic field $\mathbf B$ adds a term $M\phi$ to the left side of \eqref{boltz}. For charge $Q$,
\begin{equation}
(P+M)\phi_B=X,\qquad M\phi=\Big(-\frac{\partial f^0}{\partial\varepsilon}\Big)\frac{Q}{\hbar}(\mathbf v\times\mathbf B)\cdot\nabla_k\phi .
\end{equation}
The factor $-\partial f^0/\partial\varepsilon$ is constant along $\mathbf v\times\mathbf B$, which is perpendicular to $\mathbf v$. The $k$-divergence of $\mathbf v\times\mathbf B$ is zero, since $\mathbf v$ is a gradient. Integration by parts therefore gives $\langle a,Mb\rangle=-\langle Ma,b\rangle$, hence $\langle\phi,M\phi\rangle=0$: the magnetic force does no work. The solution $\phi_B$ still balances power, $D(\phi_B)=\langle\phi_B,X\rangle$, but $P\phi_B=X-M\phi_B$. Unless $M\phi_B=0$, as for $\mathbf B$ along $\mathbf F$ in an isotropic material, the step that led to \eqref{cs} is lost for $\phi_B$.

For the same electrons at $B=1$ T, perpendicular to a fixed electric field and with no Hall field allowed to build up, $D(\phi_B)=717$ W/cm$^3$. The zero-field solution $\phi_0$ satisfies the same power balance and has 1554 W/cm$^3$, so $\phi_B$ is not the maximum. Nor is it the minimum at fixed current: the zero-field shape, turned and scaled to carry the same current vector as $\phi_B$, dissipates 661 W/cm$^3$. The proof of both statements needs a solution of $P\phi=X$ with symmetric $P$, and here the antisymmetric $M$ spoils that.

\subsection*{The model beside real GaAs}

The room-temperature mobility of high-purity GaAs is roughly 8000 cm$^2$/Vs, so 9702 is somewhat high, as expected with one scattering mechanism. Adding acoustic phonons (deformation potential 8 eV, elastic stiffness $1.4\times10^{11}$ Pa) lowers it by 8.3\%. A nonparabolicity of 0.6 eV$^{-1}$ raises the mass by about 6.5\% at the current-weighted mean energy of 54 meV; with that mass the mobility is 9.0\% lower. One constant mass is a crude stand-in: solving with the nonparabolic band itself lowers the mobility by about 11\%, or by only 5\% if the reduced overlap of the Bloch states, which weakens the scattering, is included. Ionized impurities as dense as the electrons cost 0.5\%. Acoustic phonons, impurities and the nonparabolic band together bring the estimate to about 8400 cm$^2$/Vs with the reduced overlap included, and to about 7900 cm$^2$/Vs without it. Piezoelectric scattering is left out. The chosen density is far below that of doped device layers, where impurities and screening matter much more and the 0.5\% doesn't apply.

Added scattering channels that obey detailed balance change $P$ but not the argument. Other effects touch its assumptions. At 100 V/cm the electrons heat by only about 0.08\% of $T$ if they keep a Maxwellian shape, and their mean energy rises by 0.1 to 0.2\% once the shape is free to change, but small heating alone doesn't make the linear equation safe. Phonons of a single energy never move electrons from one ladder to another, while the field does. With no other scattering, even a very weak field would change the shares of the ladders by several percent and lower the mobility by about 3\%. The linear equation needs a further process, such as collisions between electrons, that restores the equilibrium shares faster than the field disturbs them. With a rough estimate of these collisions, the mobility lies about 1\% below the linear value at 100 V/cm and about 0.01\% below it at 10 V/cm. The bath is not perfectly in equilibrium either: for a phonon lifetime of 5 ps, the largest ratio of phonon damping by electrons to phonon decay is 0.9\%. Further sizes are listed in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
NETWORK OF 10 FERMI STATES
entropy production, nonlinear / quadratic: 1.00003
start of search, balanced D/D0: 0.8084
largest D/D0 found at power balance: 1.0000000
smallest D/D0 found at fixed current: 1.0000000
GaAs-LIKE INPUTS (rough typical values)
temperature 300 K, kT 25.85 meV
mass 0.067 m_e, phonon energy 36.0 meV
dielectric constants: static 12.9, high 10.9
density 1e+14 cm^-3, field 100 V/cm
phonon occupation 0.3306
DIRECT SOLUTION
mobility 9702.3 cm2/Vs
drift velocity 9.7023e+05 cm/s
Joule power = dissipation D0 1554.47 W/cm3
entropy production 5.1816 W/(cm3 K)
relative mesh shift of mobility 8.6e-10
largest golden-rule residual 5.6e-16
TRIALS: D at power balance, D at fixed current (W/cm3), cos^2
phi ~ v (constant free time): 1238.19, 1951.55, 0.79654
phi ~ 1 (constant free path): 1400.09, 1725.89, 0.90068
phi ~ v*E (free time ~ E): 703.58, 3434.41, 0.45262
phi ~ v mobility, Bessel formula 7728.2 cm2/Vs
VARIATIONAL MOBILITY (cm2/Vs): smooth basis, flight basis
1 functions: 7728.2, 8844.1
2 functions: 8123.5, 9632.9
3 functions: 8749.2, 9695.7
4 functions: 9055.5, 9701.6
5 functions: 9165.2, 9702.2
5 functions split at emission onset: 9597.6 cm2/Vs
MAGNETIC FIELD 1 T, NO HALL FIELD
D of true solution 716.669 W/cm3
D of zero-field solution, also balanced 1554.474 W/cm3
D of rival with same current 661.110 W/cm3
NEGLECTED EFFECTS (rough inputs)
deformation potential 8.0 eV, stiffness 1.4e+11 Pa
acoustic phonons: mobility -8.30 %
ionized impurities: mobility -0.53 %
nonparabolicity 0.6 /eV, current-weighted energy 54.0 meV
mass growth 6.5 %, mobility -9.0 %
electron heating (Te-T)/T 0.084 %
degeneracy n/Nc 2.30e-04
phonon lifetime 5.0 ps, largest drag parameter 0.90 %
plasmon energy 0.435 meV
polaron coupling 0.0716, mass shift 1.19 %
upper valley at 0.29 eV, density mass 0.56 m_e, occupation 3.2e-04
\end{verbatim}
